# Parametric bootstrap limits for an extrapolated Weibull breakdown percentile

## Definitions and conventions

Capacitors of equal area $A_t$ are stressed at constant voltage. Their breakdown times are independent, with the Weibull distribution

$$F(t)=1-\exp[-(t/\eta)^\beta].$$

Put $\mu=\ln\eta$, $\sigma=1/\beta$ and $y=\ln t$, with times in seconds inside logarithms. If $E$ is a unit exponential variable, then $(t/\eta)^\beta=E$, so

$$y=\mu+\sigma\ln E .$$

Thus $\mu$ is a location and $\sigma$ a scale. Of $n$ capacitors, $r$ fail before the test ends at time $c$. At first the test stops at the $r$-th failure, so $c=t_r$, with $2\le r<n$. A hat marks an estimate and a star a resampled quantity.

The target is the time $t_p$ at which a fraction $p$ of chips has failed. A chip has gate area $A_c$ and fails when its weakest part fails. If breakdown spots are independent over the area, survival probabilities multiply:

$$1-p=[1-F(t_p)]^{A_c/A_t}=\exp\!\left[-\frac{A_c}{A_t}\left(\frac{t_p}{\eta}\right)^\beta\right].$$

Taking logarithms twice gives

$$y_p=\ln t_p=\mu+w\sigma,\qquad w=\ln\!\left[-\ln(1-p)\,\frac{A_t}{A_c}\right].$$

For small $p$ and large chips $w$ is strongly negative, and any error in $\sigma$ is multiplied by $|w|$. That is the cost of extrapolation.

## Three capacitors by hand

Take $n=3$ and stop at the second failure. The third capacitor is known only to have survived to $t_2$. The likelihood is the product of two densities and one survival probability. Apart from constants, its logarithm is

$$\ell=2\ln\beta-2\beta\ln\eta+(\beta-1)\ln(t_1t_2)-\eta^{-\beta}S,\qquad S=t_1^\beta+2t_2^\beta .$$

Setting $\partial\ell/\partial\eta=0$ gives $\eta^\beta=S/2$. Let $d=\ln(t_2/t_1)$, so that $S=t_2^\beta(2+e^{-\beta d})$ and $\ln(t_1t_2)=2\ln t_2-d$. After substitution the terms in $\beta\ln t_2$ cancel, leaving

$$\ell=2\ln\beta-\beta d-2\ln(2+e^{-\beta d})+\text{const}.$$

Its derivative vanishes when

$$\frac2\beta-d+\frac{2d\,e^{-\beta d}}{2+e^{-\beta d}}=0 .$$

Multiply by $\beta/2$ and write $b=\beta d/2$:

$$b\,\frac{2-e^{-2b}}{2+e^{-2b}}=1 .$$

The left side increases with $b$. It is below 1 at $b=1$. At $b=3$ it exceeds 1, because the fraction is greater than $1/3$. There is one root $b_0$, a pure number that does not depend on the data. Hence

$$\hat\sigma=\frac{d}{2b_0},\qquad \hat\mu=\ln t_2+\hat\sigma\ln\frac{2+e^{-2b_0}}2 .$$

Now compare the error of the estimated percentile with $\hat\sigma$. Let $E_1<E_2$ be the two smallest of three unit exponentials. Then $\ln t_2=\mu+\sigma\ln E_2$ and $d=\sigma\ln(E_2/E_1)$, so

$$Q=\frac{\hat y_p-y_p}{\hat\sigma}
=w+\ln\frac{2+e^{-2b_0}}2+2b_0\,\frac{\ln E_2-w}{\ln(E_2/E_1)} .$$

Neither $\eta$ nor $\beta$ remains. A quantity whose distribution is free of the unknown parameters is called a pivot.

To use it, draw three artificial triples of breakdown times from the fitted Weibull law. Stop each at its second failure, refit it, and form

$$Q^*=\frac{\hat y_p^*-\hat y_p}{\hat\sigma^*}.$$

The fitted values play the part of the truth, so each $Q^*$ has the distribution of $Q$, whatever the fit was. The four numbers $Q,Q_1^*,Q_2^*,Q_3^*$ are therefore independent and identically distributed. The rank of $Q$ among them is 1, 2, 3 or 4 with equal probability, and $Q$ lies between the smallest and largest $Q^*$ with probability $2/4$. Solving these inequalities for $y_p$ gives

$$\hat y_p-\hat\sigma Q^*_{\max}<y_p<\hat y_p-\hat\sigma Q^*_{\min},$$

an interval with 50% coverage from three capacitors and three resamples. The order reverses because $Q$ contains $-y_p$.

## The fit for any sample

For general $n$ and $r$ the same likelihood reads

$$\ell=r\ln\beta-r\beta\ln\eta+(\beta-1)\sum_{i\le r}\ln t_i-\eta^{-\beta}S(\beta),$$

where $S(\beta)=\sum t^\beta$ runs over all units and survivors enter with $t=c$. Again $\hat\eta^\beta=S/r$. Substitution and differentiation with respect to $\beta$ give

$$\frac r\beta+\sum_{i\le r}\ln t_i-r\frac{S'}{S}=0 .$$

Measure log times from the stop: $x_i=\ln(t_i/c)$ for failures and $x_i=0$ for survivors. Let $m=-\sum x_i/r$, $u_i=x_i/m$ and $b=\beta m$. Then $\sum_{i\le r}\ln t_i=r\ln c-rm$ and $S'/S=\ln c+mA(b)$, with

$$A(b)=\frac{\sum u_ie^{bu_i}}{\sum e^{bu_i}} .$$

The terms in $\ln c$ cancel. Multiplying by $\beta/r$ leaves

$$g(b)\equiv b\,[1+A(b)]=1 .$$

The derivative $A'(b)$ is the variance of $u$ under the weights $e^{bu}$, so it is not negative. Since $\sum u_i=-r$, we have $A(0)=-r/n$. All $u_i\le0$, so $A\le0$. For $b>0$ it follows that

$$b(1-r/n)\le g(b)\le b,\qquad g'=1+A+bA'>0 .$$

There is exactly one root, and it satisfies

$$1\le b\le\frac{n}{n-r}.$$

The derivative of $\ell$ changes there from positive to negative, so the root is the maximum. Newton's method uses $g'$ above; a step that leaves the current bracket is replaced by the geometric mean of its ends. Finally,

$$\hat\sigma=\frac mb,\qquad \hat\mu=\ln c+\hat\sigma\ln\frac{\sum e^{bu_i}}r .$$

## The interval and its exact coverage

Write the data as $y=\mu+\sigma z$ with standard variables $z=\ln E$. Then $m$ is $\sigma$ times its standard value, while the $u_i$, and hence $b$, are unchanged. It follows that $\hat\sigma=\sigma V$ and $\hat\mu=\mu+\sigma U$, where $U$ and $V$ depend on the $z$ alone. Therefore

$$Q=\frac{\sigma U+w\sigma V-w\sigma}{\sigma V}=w+\frac{U-w}{V}$$

is a pivot. The algorithm for error probability $\alpha$ is:

1. Fit $\hat\mu,\hat\sigma$ and form $\hat y_p=\hat\mu+w\hat\sigma$.
2. Draw $B$ samples of size $n$ from the fit, stop each at failure $r$, refit, and compute $Q^*$.
3. Sort the $Q^*$ and choose $B$ so that $k=(B+1)\alpha/2$ is an integer.
4. Report

$$\left[\hat y_p-\hat\sigma Q^*_{(B+1-k)},\ \hat y_p-\hat\sigma Q^*_{(k)}\right].$$

The interval covers $y_p$ when the rank of $Q$ among all $B+1$ values is one of $k+1,\dots,B+1-k$. These are $B+1-2k$ equally likely ranks, so the coverage is

$$1-\frac{2k}{B+1}=1-\alpha .$$

This is exact for finite $B$ when averaged over data and resamples. For one fixed set of resamples the coverage is the probability content between two order statistics. That content has a beta distribution with mean $1-\alpha$ and variance $\alpha(1-\alpha)/(B+2)$. At $\alpha=0.1$ its standard deviation is 0.065 for $B=19$ and 0.003 for $B=9999$. A large $B$ therefore makes the interval more repeatable, but leaves its average coverage unchanged.

The ranks matter. With $B=19$, a linearly interpolated 5% quantile sits at position $1+0.05\times18=1.9$, almost at the second value. Using the second and eighteenth values would give coverage $16/20$. In 8000 simulated experiments the rank rule covered 89.7%, with a standard error of 0.34%, and interpolation covered 81.1%.

## Why the percentile interval is optimistic

A simpler recipe takes the 5% and 95% quantiles of $\hat y_p^*$ themselves. These are $\hat\mu+\hat\sigma g$, where $g$ is the corresponding quantile of $U+wV$. The true value can be written

$$y_p=\hat\mu+\hat\sigma\,\frac{w-U}{V}.$$

The lower limit is too high, an optimistic miss, when $(w-U)/V<g_{0.05}$. Thus quantiles of one variable are used to bracket another.

The limit $w\to-\infty$ shows the consequence. Then $U$ is negligible beside $w$, and $g_{0.05}\to wv_{0.95}$, where $v_{0.95}$ is the 95% quantile of $V$. The order is reversed because $w<0$. The condition becomes $w/V<wv_{0.95}$, or

$$V<1/v_{0.95}.$$

The pessimistic condition is likewise $V>1/v_{0.05}$. The two miss rates would be 5% if $V$ and $1/V$ had the same distribution. Small censored samples instead tend to give too small a $\sigma$: for $n=20$, $r=10$ the median of $V$ is 0.88. This favours optimistic misses.

For the example's $w=-16.118$ and nominal 90% intervals, simulation of $U$ and $V$ gives:

| $n$ | $r$ | optimistic misses | pessimistic misses | studentised width |
|---|---|---|---|---|
| 10 | 5 | 36.6% | 0.0% | 10.3 decades |
| 20 | 10 | 24.7% | 0.1% | 6.0 decades |
| 50 | 25 | 15.9% | 0.7% | 3.4 decades |
| 100 | 50 | 11.4% | 1.7% | 2.3 decades |

The last column is the width of the pivot interval at the median $\hat\sigma$ for $\beta=1.3$. Each row rests on 20000 samples. The miss rates are uncertain by up to about one point (60000 samples give 14.8% for $n=50$) and the widths by about 0.1 decade. Even with 50 failures the percentile interval's optimistic misses are more than twice the nominal 5%.

## An exact interval without resampling

The standardised residuals $a_i=(y_i-\hat\mu)/\hat\sigma$ also have a distribution free of the parameters. Conditioning on them gives a second route to an exact interval.

Change variables from the $r$ failure times to $\hat\mu$, $\hat\sigma$ and $r-2$ independent residuals. Each of the $r-2$ residual directions contributes a length factor $\hat\sigma$, so the Jacobian is $\hat\sigma^{r-2}$ times a function of the $a_i$. With $P=(\hat\mu-\mu)/\hat\sigma$ and $V=\hat\sigma/\sigma$, we have $\hat\mu=\mu+\sigma PV$ and $\hat\sigma=\sigma V$, hence $d\hat\mu\,d\hat\sigma=\sigma^2V\,dP\,dV$. The powers of $\sigma$ cancel, and the conditional density of $(P,V)$ is proportional to

$$V^{r-1}\exp\Big[\sum_{i\le r}V(P+a_i)-\sum_{\rm all}e^{V(P+a_i)}\Big].$$

For the observed sample put $\beta=V/\hat\sigma$ and $\lambda=\eta^{-\beta}$. Then $V(P+a_i)=\beta(y_i-\mu)$ and $e^{V(P+a_i)}=\lambda t_i^\beta$. At fixed $V$, $\ln\lambda=VP-\beta\hat\mu$, so $dP=d\lambda/(\lambda V)$. The weight becomes

$$\beta^{r-2}\lambda^{r-1}\Big(\prod_{i\le r}t_i^\beta\Big)e^{-\lambda S(\beta)}\,d\lambda\,d\beta .$$

Since $t_p^\beta=e^w/\lambda$, the condition $t_p\ge\tau$ means $\lambda\le e^w\tau^{-\beta}$. Integration over $\lambda$ gives the confidence

$$H(\tau)=\frac{\int_0^\infty\rho(\beta)\,\mathcal P\big(r,e^w\tau^{-\beta}S(\beta)\big)d\beta}{\int_0^\infty\rho(\beta)\,d\beta},\qquad
\rho=\frac{\beta^{r-2}\prod_{i\le r} t_i^\beta}{S(\beta)^r},$$

where $\mathcal P$ is the regularised lower incomplete gamma function. This $H(\tau)$ is the conditional probability that $Q\le(\hat y_p-\ln\tau)/\hat\sigma$. At $\tau=t_p$ it is the distribution function of $Q$ evaluated at $Q$, and is therefore uniform on $[0,1]$. The 90% limits solve $H=0.95$ and $H=0.05$.

## Ten failures of a thin oxide

The synthetic example has 20 capacitors of $10^{-4}$ cm², stopped at the tenth failure, with true values $\eta=2000$ s and $\beta=1.3$. The chip area is 0.1 cm² and $p=100$ ppm. The failure times in seconds are

146.0, 208.6, 355.0, 724.8, 728.9, 852.1, 889.7, 974.7, 1140.1, 1424.7.

They give $m=0.8522$ and $b=1.1781$, inside the bracket from 1 to 2. Hence $\hat\sigma=0.8522/1.1781=0.7234$, $\hat\beta=1.382$ and $\hat\eta=1854$ s. The log percentile is

$$\hat y_p=\ln1853.6-16.118\times0.7234=-4.13,$$

or 16 ms at the stress voltage of 3.3 V. The true value is 8.25 ms. Both lie far below the first observed failure.

For use at 1.8 V assume $t\propto V^{-N}$ with known $N=44$, and the same $\beta$ and temperature. Every time is multiplied by $(3.3/1.8)^{44}=3.8\times10^{11}$, so log limits shift by a constant and coverage is unchanged. The true percentile becomes 100 years and the fitted one 194 years. The 90% intervals at use are:

| method | lower, years | upper, years |
|---|---|---|
| studentised, $B=9999$ | 0.0022 | 5500 |
| percentile, $B=9999$ | 1.7 | 56000 |
| conditional | 0.0026 | 5500 |

The studentised interval spans 6.4 decades. Its lower end, a 95% one-sided limit, is roughly a day. At $B=9999$ the lower log limit still scatters between runs with a standard deviation of about 0.17. Twenty runs ranged from 0.0017 to 0.0035 years, and 200000 resamples give about 0.0025 years, so the second digit in the table is not significant. One repeated run moved the lower log limit from $-15.51$ to $-15.32$, about 20% in time. The conditional limit happens to lie between the two, but it is a different exact limit and need not agree with the studentised one as $B$ grows. The data do not contradict a century of life, but they do not demonstrate even one year at 95% confidence. The percentile limit of 1.7 years looks better because the method's true one-sided confidence is only about 75%.

In 1500 complete simulated experiments with $B=199$, the studentised interval covered 90.0%, with 4.6% optimistic and 5.4% pessimistic misses; the standard error of a 5% rate is 0.56%. The percentile interval covered 75.8%, with 24.0% optimistic misses, close to the 24.7% predicted from $U$ and $V$.

## Stopping at a fixed time

If $c$ is fixed in advance, the standardised stop $(\ln c-\mu)/\sigma$ depends on the unknown parameters. So does the distribution of $Q$, and the exactness proof fails. The algorithm can still be used with resamples stopped at the same $c$. Here a test with fewer than two failures yields no interval, and such resamples are redrawn; coverage is conditional on this rule.

With $n=20$, $B=199$ and 1500 experiments, the studentised coverage was 90.2% when half the units were expected to fail and 90.1% when one fifth were. Its standard error is $\sqrt{0.9\times0.1/1500}=0.8\%$. These two cases show no detectable loss, but do not guarantee other designs. The percentile interval covered 88.3% and 84.8%. Both values exceed the 75.8% found when the test stops at the tenth failure, but remain below the nominal 90%.

## What real oxides add

The parameters are illustrative values for a 2.5 nm SiO2 gate oxide, not a fit to measurements. Voltage divided by thickness is 13.2 MV/cm at stress and 7.2 MV/cm at use. These are not true oxide fields, since flat-band voltage and electrode depletion are ignored. The 100 years belong to the chosen parameters and are not a measured lifetime. They also refer to first breakdown; a circuit may survive longer while the leakage path grows.

An error of 2 in $N$ changes the log lifetime at use by 1.21, a factor of 3.4. That is 0.53 decades, small beside the 6.4 decades of the present interval, but almost a quarter of the 2.3 decades typical of 50 failures. This assumes that the power law holds over the whole range from 3.3 V to 1.8 V, and the form of the law matters more than its exponent. With the same slope at 3.3 V, $t\propto e^{-\gamma V}$ gives an acceleration of 8.7 decades and $t\propto e^{G/V}$ gives 15.9, against 11.6 for the power law. The 100 years would become 0.13 years or $2\times10^6$ years. A test at one voltage cannot choose between these laws. At stress, a 5 mV voltage error shifts the log lifetime by 0.067, and a 1 K error at 398 K, with an assumed activation energy of 0.6 eV, by 0.044.

Dies also differ. Let $\ln\eta$ have a normal spread $s$ between dies, one value per chip. In the far tail the failure probability is proportional to $\eta^{-\beta}$, whose average is raised by $e^{\beta^2s^2/2}$. Restoring the same $p$ shifts $y_p$ by $-\beta s^2/2$. A spread equivalent to 20 mV at the stress voltage gives $s=44\times0.020/3.3=0.267$ and a shift of $-0.046$. If each test capacitor sits on a different die, the same spread enters the data independently for each one; simulated coverage at stress was then 90.0%. At 1.8 V the same 20 mV would give $s=0.489$ and a shift of $-0.155$; coverage was not simulated for that case.

Defects are the more serious departure, because the sample cannot reveal them. If early-failing defects have density $D$, they kill a fraction $1-e^{-DA_c}$ of chips. At $D=10^{-3}$ cm$^{-2}$ this equals the whole 100 ppm budget, while the chance that the 20 capacitors contain even one defect is $2\times10^{-6}$. Half that density leaves half the budget for intrinsic breakdown and multiplies $t_p$ by $2^{-1/1.3}=0.59$; at the full density the defects alone set the lifetime. The stated confidence covers sampling error within the Weibull model, so the absence of such defects needs separate evidence from a much larger tested area.

## Table of computed values

```
Model: eta 2000 s, beta 1.3, units 20, failures 10
Areas: test 1e-04 cm2, chip 0.1 cm2; chip target 100 ppm
Oxide 2.5 nm; V/thickness at stress 13.2 MV/cm, at use 7.2 MV/cm
Stress 3.3 V, use 1.8 V, exponent 44, temperature 398 K
Standard log quantile W: -16.1180
Failure times (s): 146.0 208.6 355.0 724.8 728.9 852.1 889.7 974.7 1140.1 1424.7
Mean log distance to stop m: 0.8522; root b = beta*m: 1.1781
Fit: eta 1853.6 s, beta 1.3824, sigma 0.7234
Percentile at stress: true 8.250 ms, fitted 16 ms
Voltage acceleration factor: 3.825e+11
Percentile at use: true 100.1 years, fitted 194.1 years
90% studentised bootstrap: 0.000183 to 450 ms at stress; 0.00222 to 5.46e+03 years at use
90% percentile bootstrap: 0.139 to 4.65e+03 ms at stress; 1.69 to 5.64e+04 years at use
90% conditional exact: 0.000216 to 452 ms at stress; 0.00262 to 5.48e+03 years at use
Resamples B: 9999; lower log limit, two runs: -15.512, -15.318
Studentised interval width: 14.714 in ln t, 6.39 decades
Pivot quantiles 5%, 95%: -4.552, 15.761; median V 0.8839
KS distance, two parameter sets: pivot 0.0119, plain error 0.2291
KS distance of conditional confidence from uniform: 0.0168
Percentile interval by size (misses in %, studentised width in decades):
  n 10, r 5: optimistic 36.6, pessimistic 0.0, width 10.30
  n 20, r 10: optimistic 24.7, pessimistic 0.1, width 6.00
  n 50, r 25: optimistic 15.9, pessimistic 0.7, width 3.41
  n 100, r 50: optimistic 11.4, pessimistic 1.7, width 2.31
Nested trials 1500, B 199; standard error of a 5% rate 0.56 %
  stop at failure 10, studentised: optimistic 4.6 %, pessimistic 5.4 %, coverage 90.0 %
  stop at failure 10, percentile: optimistic 24.0 %, pessimistic 0.2 %, coverage 75.8 %
  stop at F = 0.5, studentised: optimistic 4.7 %, pessimistic 5.1 %, coverage 90.2 %
  stop at F = 0.5, percentile: optimistic 10.3 %, pessimistic 1.4 %, coverage 88.3 %
  stop at F = 0.2, studentised: optimistic 5.2 %, pessimistic 4.7 %, coverage 90.1 %
  stop at F = 0.2, percentile: optimistic 14.8 %, pessimistic 0.4 %, coverage 84.8 %
B 19, 8000 trials: rank coverage 89.7 %, interpolated 81.1 %, standard error 0.34 %
Exponent error 2: shift 1.212 in ln t at use
Stress voltage error 5 mV: shift 0.067 in ln t
Temperature error 1 K at 0.6 eV: shift 0.044 in ln t
Die spread 20 mV: s 0.2667, tail shift -0.0462 in ln t, quadrature -0.0462
With die spread: optimistic misses 4.3 %, pessimistic 5.7 %, coverage 90.0 %
Defect density using the whole budget: 1.000e-03 per cm2
Chance that the sample contains such a defect: 2.00e-06
```
